**Tunnelling and density-matrix decay from one complex band structure**

For a three-site periodic chain, the program tests that the transmission follows $A(E_F)e^{-2\kappa(E_F)L}$, while the density matrix follows $e^{-\kappa(E_b)L}/\sqrt L$. Here $\kappa$ is the evanescent decay constant, $L$ the distance or barrier length, $E_F$ the Fermi energy, $A$ a prefactor that depends on the contacts and on the site at which the barrier ends and $E_b$ the energy where $\kappa$ is largest in the gap. The program asserts that the decay formula agrees with Bloch matrices at complex wave number, and that the logarithmic band average agrees with the Bloch factor for two chains. It compares density-matrix elements from occupied eigenvectors with contour integrals at two gap energies, and the contour integrals with the saddle-point formula at long distance. Transmission from the Green function is compared with explicit wave matching and with its long-barrier form. The output gives $\kappa(E_b)=0.336$ Å$^{-1}$ and $\kappa(E_F)=0.208$ Å$^{-1}$. It also shows that the transmission integrated over an energy window containing $E_b$ decays at close to $2\kappa(E_F)$, set by the window edge with the smallest $\kappa$.

## Numerical check

```python
"""
Result under test, for a nearest-neighbour chain with three sites per cell:
  transmission   T(E_F) -> A(E_F) exp(-2 kappa(E_F) L)
  density matrix P(L)   -> G(L; E_b) / sqrt(2 pi L |kappa''(E_b)|)
where G(L; E_b) decays as exp(-kappa(E_b) L), and E_b is the energy of the
maximum of kappa in the gap.
Symbols: sites = site energies (eV), hops = hoppings (eV), the third joining
neighbouring cells; CELL = cell length (angstrom); kappa = decay constant of
the evanescent Bloch wave (1/angstrom); lam = Bloch factor per cell, |lam|<1;
phi(E) - 2 q cos(k CELL) = det(E - H(k)), q = product of the hoppings.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

CELL = 6.0
SITES = np.array([1.0, -2.0, 1.0])
HOPS = np.array([-1.0, -1.0, -1.0])
LEAD_SITE, LEAD_HOP, CONTACT_HOP = -1.0, -2.0, -1.0
E_FERMI = -0.3


def bloch(phase, sites=SITES, hops=HOPS):
    """Bloch matrix; phase = exp(i k CELL), k may be complex."""
    h = np.diag(sites).astype(complex)
    h[0, 1] += hops[0]
    h[1, 0] += hops[0]
    h[1, 2] += hops[1]
    h[2, 1] += hops[1]
    h[0, 2] += hops[2] / phase
    h[2, 0] += hops[2] * phase
    return h


def phi_polynomial(sites=SITES, hops=HOPS):
    p = np.poly1d(sites, r=True)
    for hop, other in zip(hops, (2, 0, 1)):
        p = p - hop**2 * np.poly1d([1.0, -sites[other]])
    return p


def bloch_factor(z, sites=SITES, hops=HOPS):
    c = phi_polynomial(sites, hops)(z) / (2 * np.prod(hops)) + 0j
    root = np.sqrt(c * c - 1)
    large = np.where(abs(c + root) > abs(c - root), c + root, c - root)
    return 1 / large


PHI = phi_polynomial()
Q = np.prod(HOPS)


def kappa(energy):
    return np.arccosh(abs(PHI(energy)) / (2 * abs(Q))) / CELL


# Bands at real k, and the gap above the lowest band
k_cell = 2 * np.pi * np.arange(400) / 400
solutions = [np.linalg.eigh(bloch(np.exp(1j * k))) for k in k_cell]
bands = np.array([s[0] for s in solutions])
valence_top, conduction_bottom = bands[:, 0].max(), bands[:, 1].min()
midgap = (valence_top + conduction_bottom) / 2
assert valence_top < E_FERMI < conduction_bottom

# The decay formula against Bloch matrices at complex k
for energy in (-2.3, -1.8, -1.0, -0.3):
    sign = np.sign(PHI(energy) / Q)
    values = np.linalg.eigvals(bloch(sign * np.exp(-kappa(energy) * CELL)))
    assert np.min(abs(values - energy)) < 1e-10

# Logarithmic band average equals the decay constant, also off the real axis
other_sites = np.array([0.3, -1.1, 0.7])
other_hops = np.array([-0.8, 1.1, -0.5])
for sites, hops in ((SITES, HOPS), (other_sites, other_hops)):
    levels = np.array([np.linalg.eigvalsh(bloch(np.exp(1j * k), sites, hops))
                       for k in k_cell])
    for z in (-0.9 + 0.4j, 0.5 + 0.7j, -3.5 + 0.2j):
        average = np.log(abs(z - levels)).sum(axis=1).mean()
        average -= np.log(abs(np.prod(hops)))
        assert abs(average + np.log(abs(bloch_factor(z, sites, hops)))) < 1e-9

# Maximum of kappa: stationary point of phi against a real-k band sum
stationary = np.real(PHI.deriv().roots)
E_b = [e for e in stationary if valence_top < e < conduction_bottom][0]
search = minimize_scalar(
    lambda e: -np.log(abs(e - bands)).sum(axis=1).mean(),
    bounds=(valence_top + 0.1, conduction_bottom - 0.1), method="bounded",
    options={"xatol": 1e-9})
assert abs(search.x - E_b) < 1e-5


def cell_trace(energy):
    return (1 / (energy - bands)).sum(axis=1).mean()


step = 1e-5
slope_F = (kappa(E_FERMI + step) - kappa(E_FERMI - step)) / (2 * step)
assert abs(cell_trace(E_b)) < 1e-9
assert abs(cell_trace(E_FERMI) - CELL * slope_F) < 1e-6
heights = np.linspace(0, 5, 200)
assert np.all(np.diff(-np.log(abs(bloch_factor(E_b + 1j * heights)))) > 0)
kappa_b, kappa_F = kappa(E_b), kappa(E_FERMI)
curvature = PHI.deriv(2)(E_b) * np.sign(PHI(E_b))
curvature /= 2 * abs(Q) * np.sinh(kappa_b * CELL) * CELL
d = 1e-3
numeric_curvature = (kappa(E_b + d) - 2 * kappa_b + kappa(E_b - d)) / d**2
assert abs(curvature - numeric_curvature) < 1e-5


# Density matrix between the low-energy (middle) sites of two cells
def cell_green(n, z):
    lam = bloch_factor(z)
    cofactor = (z - SITES[0]) * (z - SITES[2]) - HOPS[2]**2
    return cofactor * lam**n / (Q * (1 / lam - lam))


def density_bands(n):
    weights = np.array([abs(s[1][1, 0])**2 for s in solutions])
    return np.mean(weights * np.cos(n * k_cell))


def density_contour(n, crossing):
    u = np.linspace(-12, 12, 4001)
    values = cell_green(n, crossing + 1j * np.sinh(u)) * np.cosh(u)
    return np.sum(values).real * (u[1] - u[0]) / (2 * np.pi)


def density_saddle(n):
    width = np.sqrt(2 * np.pi * n * CELL * abs(curvature))
    return cell_green(n, E_b).real / width


for z in (-0.3 + 0j, -1.0 + 0.5j):
    for n in (1, 3):
        direct = np.mean([np.linalg.inv(z * np.eye(3)
                          - bloch(np.exp(1j * k)))[1, 1] * np.exp(1j * k * n)
                          for k in k_cell])
        assert abs(direct - cell_green(n, z)) < 1e-10
for n in range(1, 11):
    assert abs(density_bands(n) - density_contour(n, E_b)) < 1e-14
    assert abs(density_bands(n) - density_contour(n, E_FERMI)) < 1e-14
saddle_error = {n: density_contour(n, E_b) / density_saddle(n) - 1
                for n in (10, 80, 160)}
assert abs(saddle_error[160]) < 0.02
assert 1.8 < saddle_error[80] / saddle_error[160] < 2.2


def density_exponent(n):
    ratio = density_contour(n, E_b) / density_contour(n + 1, E_b)
    return np.log(abs(ratio)) / CELL


assert abs(density_exponent(160) - kappa_b) < 0.001
assert density_exponent(160) > kappa_F + 0.05


# Transmission between two semi-infinite metal chains
def lead_angle(energy):
    return np.arccos((energy - LEAD_SITE) / (2 * LEAD_HOP))


def self_energy(energy):
    return CONTACT_HOP**2 * np.exp(1j * lead_angle(energy)) / LEAD_HOP


def transmission(energy, cells):
    sigma = self_energy(energy)
    g = 1 / (energy - SITES[0] - sigma)
    end_to_end = g
    count = 3 * cells
    for j in range(1, count):
        hop = HOPS[(j - 1) % 3]
        extra = sigma if j == count - 1 else 0
        g = 1 / (energy - SITES[j % 3] - hop**2 * g - extra)
        end_to_end = end_to_end * hop * g
    return (2 * sigma.imag)**2 * abs(end_to_end)**2


def wave_matching(energy, cells):
    """Reflection and transmission from the Schroedinger equation."""
    count = 3 * cells
    wave = np.exp(1j * lead_angle(energy))
    a = np.zeros((count + 2, count + 2), complex)
    b = np.zeros(count + 2, complex)
    for j in range(count):
        a[j + 1, j + 1] = energy - SITES[j % 3]
        if j < count - 1:
            a[j + 1, j + 2] = a[j + 2, j + 1] = -HOPS[j % 3]
    a[0, 0], a[0, 1], b[0] = LEAD_HOP / wave, -CONTACT_HOP, -LEAD_HOP * wave
    a[1, 0], b[1] = -CONTACT_HOP, CONTACT_HOP
    a[count, count + 1] = -CONTACT_HOP * wave
    a[count + 1, count], a[count + 1, count + 1] = -CONTACT_HOP, LEAD_HOP
    x = np.linalg.solve(a, b)
    return abs(x[0])**2, abs(x[-1])**2


for energy in (-2.0, E_b, E_FERMI, 0.4):
    for cells in (1, 2, 4):
        reflected, passed = wave_matching(energy, cells)
        assert abs(reflected + passed - 1) < 1e-10
        assert abs(passed / transmission(energy, cells) - 1) < 1e-7


def prefactor(energy):
    """Long-barrier prefactor; both ends are alike in this chain."""
    surface = 0.0
    for _ in range(300):
        for j in (2, 1, 0):
            surface = 1 / (energy - SITES[j] - HOPS[j]**2 * surface)
    sign = np.sign(PHI(energy) / Q)
    grow = Q * sign * np.exp(kappa(energy) * CELL)
    decay = Q**2 / grow
    one_cell = PHI(energy) + HOPS[2]**2 * (energy - SITES[1])
    isolated = (grow - decay) / (HOPS[2] * (one_cell - decay))
    sigma = self_energy(energy)
    return (2 * sigma.imag * isolated)**2 / abs(1 - sigma * surface)**4


for energy in (-2.0, E_b, E_FERMI):
    law = prefactor(energy) * np.exp(-2 * kappa(energy) * 12 * CELL)
    assert abs(transmission(energy, 12) / law - 1) < 1e-7


def transmission_exponent(energy, cells):
    ratio = transmission(energy, cells) / transmission(energy, cells + 1)
    return np.log(ratio) / CELL


assert abs(transmission_exponent(E_FERMI, 10) - 2 * kappa_F) < 1e-8

# An integral of T over energies containing E_b is ruled by the smallest kappa
WINDOW_LOW = -1.8
assert WINDOW_LOW < E_b < E_FERMI and kappa(WINDOW_LOW) > kappa_F
nodes, weights = np.polynomial.legendre.leggauss(400)
v = (nodes + 1) / 2
span = E_FERMI - WINDOW_LOW


def window_integral(cells):
    values = transmission(E_FERMI - span * v**4, cells)
    return np.sum(weights / 2 * values * 4 * span * v**3)


def edge_ratio(cells):
    edge = transmission(E_FERMI, cells) / (2 * abs(slope_F) * cells * CELL)
    return window_integral(cells) / edge


assert abs(edge_ratio(200) - 1) < 0.03
assert abs(edge_ratio(200) - 1) < 0.7 * abs(edge_ratio(100) - 1)
window_exponent = np.log(window_integral(100) / window_integral(101)) / CELL

bohr = constants.physical_constants["Bohr radius"][0] / constants.angstrom
print("site energies (eV):", SITES, " hoppings (eV):", HOPS)
print(f"cell length: {CELL:.1f} angstrom")
print(f"lead site energy, hopping, contact hopping: {LEAD_SITE:.1f}, "
      f"{LEAD_HOP:.1f}, {CONTACT_HOP:.1f} eV")
for j in range(3):
    print(f"band {j+1}: {bands[:, j].min():.4f} to {bands[:, j].max():.4f} eV")
print(f"gap: {conduction_bottom - valence_top:.4f} eV")
print(f"midgap energy: {midgap:.4f} eV")
print(f"energy E_b of maximum kappa: {E_b:.4f} eV")
print(f"phi(E_b): {PHI(E_b):.4f} eV^3;  q: {Q:.1f} eV^3")
print(f"Fermi energy chosen: {E_FERMI:.2f} eV")
for energy in (-2.3, -1.8, E_b, midgap, -0.6, E_FERMI, -0.1):
    print(f"kappa at {energy:.4f} eV: {kappa(energy):.5f} 1/angstrom")
print(f"kappa(E_b) in atomic units: {kappa_b * bohr:.5f} 1/bohr")
print(f"kappa(E_F) in atomic units: {kappa_F * bohr:.5f} 1/bohr")
print(f"kappa'' at E_b: {curvature:.5f} 1/(angstrom eV^2)")
print(f"kappa' at E_F: {slope_F:.5f} 1/(angstrom eV)")
print(f"2 kappa(E_F): {2*kappa_F:.5f} 1/angstrom")
print(f"2 kappa(E_b): {2*kappa_b:.5f} 1/angstrom")
print(f"prefactor A(E_F), A(E_b): {prefactor(E_FERMI):.4f}, "
      f"{prefactor(E_b):.4f} (no unit)")
print(f"P at zero distance, middle site: {density_bands(0):.5f} (no unit)")
print("L (angstrom) | T(E_F) | T(E_b) | P(L) | saddle formula for P")
for n in (1, 2, 4, 6, 8, 10):
    print(f"{n*CELL:5.0f} {transmission(E_FERMI, n):.4e} "
          f"{transmission(E_b, n):.4e} {density_bands(n):.4e} "
          f"{density_saddle(n):.4e}")
print(f"T exponent at E_F, 60 to 66 angstrom: "
      f"{transmission_exponent(E_FERMI, 10):.5f} 1/angstrom")
for n in (10, 160):
    print(f"P exponent, {n*CELL:.0f} to {(n+1)*CELL:.0f} angstrom: "
          f"{density_exponent(n):.5f} 1/angstrom")
for n in (10, 80, 160):
    print(f"P / saddle formula - 1 at {n*CELL:.0f} angstrom: "
          f"{saddle_error[n]:.5f}")
print(f"energy window for integral of T: {WINDOW_LOW:.1f} to {E_FERMI:.1f} eV")
print(f"window exponent, 600 to 606 angstrom: {window_exponent:.5f} 1/angstrom")
for n in (100, 200):
    print(f"window integral / edge formula at {n*CELL:.0f} angstrom: "
          f"{edge_ratio(n):.5f}")
print("checks complete")
```

It prints:

```
site energies (eV): [ 1. -2.  1.]  hoppings (eV): [-1. -1. -1.]
cell length: 6.0 angstrom
lead site energy, hopping, contact hopping: -1.0, -2.0, -1.0 eV
band 1: -2.7321 to -2.4495 eV
band 2: 0.0000 to 0.7321 eV
band 3: 2.0000 to 2.4495 eV
gap: 2.4495 eV
midgap energy: -1.2247 eV
energy E_b of maximum kappa: -1.4142 eV
phi(E_b): 7.6569 eV^3;  q: -1.0 eV^3
Fermi energy chosen: -0.30 eV
kappa at -2.3000 eV: 0.20064 1/angstrom
kappa at -1.8000 eV: 0.32001 1/angstrom
kappa at -1.4142 eV: 0.33635 1/angstrom
kappa at -1.2247 eV: 0.33303 1/angstrom
kappa at -0.6000 eV: 0.27450 1/angstrom
kappa at -0.3000 eV: 0.20813 1/angstrom
kappa at -0.1000 eV: 0.12597 1/angstrom
kappa(E_b) in atomic units: 0.17799 1/bohr
kappa(E_F) in atomic units: 0.11014 1/bohr
kappa'' at E_b: -0.19134 1/(angstrom eV^2)
kappa' at E_F: -0.29850 1/(angstrom eV)
2 kappa(E_F): 0.41627 1/angstrom
2 kappa(E_b): 0.67270 1/angstrom
prefactor A(E_F), A(E_b): 0.2544, 0.8361 (no unit)
P at zero distance, middle site: 0.84258 (no unit)
L (angstrom) | T(E_F) | T(E_b) | P(L) | saddle formula for P
    6 2.2703e-02 1.4714e-02 -2.9569e-02 -3.2328e-02
   12 1.7341e-03 2.6090e-04 2.9033e-03 3.0383e-03
   24 1.1664e-05 8.1417e-08 3.7091e-05 3.7950e-05
   36 7.8965e-08 2.5406e-11 5.3905e-07 5.4737e-07
   48 5.3463e-10 7.9278e-15 8.2779e-09 8.3737e-09
   60 3.6197e-12 2.4738e-18 1.3109e-10 1.3230e-10
T exponent at E_F, 60 to 66 angstrom: 0.41627 1/angstrom
P exponent, 60 to 66 angstrom: 0.34415 1/angstrom
P exponent, 960 to 966 angstrom: 0.33687 1/angstrom
P / saddle formula - 1 at 60 angstrom: -0.00918
P / saddle formula - 1 at 480 angstrom: -0.00116
P / saddle formula - 1 at 960 angstrom: -0.00058
energy window for integral of T: -1.8 to -0.3 eV
window exponent, 600 to 606 angstrom: 0.41795 1/angstrom
window integral / edge formula at 600 angstrom: 1.01533
window integral / edge formula at 1200 angstrom: 1.00761
checks complete
```
